**One-sweep solution of the electron-degradation equation, with energy balance**

The program solves `total_i * y_i = source_i + sum_j K_ij * y_j`, where `y_i` is the path length at energy node i per source electron, `total_i` the collision rate per nm, and `K_ij` the rate at which electrons at node j put electrons on node i. It asserts that `K` is triangular for a cold medium, that the downward sweep agrees with a general linear solver, and that deposited plus residual energy equals source energy at four grid steps. The rate formulas are compared with direct quadrature of the dielectric function, and event numbers and energies with a Monte Carlo cascade in continuous energy. For an 82 eV photoelectron in a rough model resist the output shows 3.77 ionizations, 4.56 excitations, 69.96 eV deposited and 12.04 eV residual. Rounding products down to a node breaks the balance by 0.91 eV, while tripled excitation rates keep the balance and change the yield by 23%. The last lines size neglected effects: vibrational absorption at 300 K, the maximum allowed loss, a deeper binding energy, the scale of the electronic rates, and escape above the 5 eV cutoff from a 30 nm film. The program also asserts that the energy escaping above the cutoff in a Monte Carlo film stays below an upper bound computed from the path lengths. Slower electrons, which can also leave if there is no surface barrier, are not counted in either figure.

## Numerical check

```python
"""
Result under test: the discretized electron-degradation equation
    total_i * y_i = source_i + sum_j K_ij * y_j
has a triangular K when collisions only lower the energy. One sweep from the
highest to the lowest node solves it, and
    deposited energy + residual energy = source energy
holds to rounding for any grid step if every event conserves energy on the grid.
y_i     : path length (nm) travelled at node i per source electron
total_i : collisions per nm at node i
K_ij    : electrons put on node i per nm travelled at node j
Residual electrons are those at or below the cutoff energy.
Energies are in eV, lengths in nm. Model: rough organic-resist parameters.
"""
import numpy as np
from scipy import constants, integrate

A0 = constants.physical_constants["Bohr radius"][0] * 1e9
HARTREE = constants.physical_constants["Hartree energy in eV"][0]
PHOTON, BINDING, GAP, CUTOFF = 92.0, 10.0, 5.0, 5.0
PLASMON, OSCILLATOR, DAMPING = 20.0, 27.0, 20.0
VIBRATION, EPS_STATIC = 0.1, 3.5
EPS_OPTICAL = 1 / (1 - PLASMON**2 / OSCILLATOR**2)
FILM, STEP = 30.0, 0.125
KT_ROOM = constants.k * 300 / constants.e
SOURCE = PHOTON - BINDING


def gauss_unit(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return (x + 1) / 2, w / 2


XW, GW = gauss_unit(300)      # nodes for the energy loss
XQ, GQ = gauss_unit(20)       # nodes for the logarithm of the recoil energy


def loss_function(recoil, loss):
    centre = OSCILLATOR + recoil
    return (PLASMON**2 * DAMPING * loss
            / ((centre**2 - loss**2)**2 + (DAMPING * loss)**2))


def density(energy, loss):
    """Electronic collisions per nm and per eV of loss (loss: 1D array)."""
    a, b = np.sqrt(energy), np.sqrt(energy - loss)
    low, high = 2 * np.log(a - b), 2 * np.log(a + b)
    recoil = np.exp(low[:, None] + (high - low)[:, None] * XQ)
    integral = 0.5 * (high - low) * (loss_function(recoil, loss[:, None]) @ GQ)
    return integral / (np.pi * A0 * energy)


def vibration_rate(energy, sign=1):
    """Emission (sign=1) or absorption (sign=-1) per nm, without occupation."""
    a, b = np.sqrt(energy), np.sqrt(energy - sign * VIBRATION)
    coupling = 1 / EPS_OPTICAL - 1 / EPS_STATIC
    return coupling * VIBRATION / (2 * A0 * energy) * np.log((a + b) / abs(a - b))


def sweep(K, total, source, active):
    """Solve from the top node down; the inflow left below is the residual."""
    y, inflow = np.zeros(len(total)), source.astype(float).copy()
    for i in active[::-1]:
        y[i] = inflow[i] / (total[i] - K[i, i])
        inflow[:i] += K[:i, i] * y[i]
    inflow[active] = 0
    return y, inflow


def cascade(step, binding=BINDING, capped=True, exc_scale=1.0, el_scale=1.0,
            round_down=False, kT=0.0):
    start = PHOTON - binding
    n = int(round((start + (3 if kT else 0)) / step)) + 1
    grid = step * np.arange(n)
    active = np.where(grid > CUTOFF + 1e-9)[0]
    K, total = np.zeros((n, n)), np.zeros(n)
    ion, exc, dep_exc, dep_vib = (np.zeros(n) for _ in range(4))
    occupation = 1 / np.expm1(VIBRATION / kT) if kT else 0.0

    def put(column, energies, weights):
        position = np.atleast_1d(energies) / step
        low = np.floor(position).astype(int)
        part = np.zeros(len(low)) if round_down else position - low
        np.add.at(K[:, column], low, weights * (1 - part))
        np.add.at(K[:, column], low + 1, weights * part)

    for i in active:
        E = grid[i]
        width = min(E, binding) - GAP
        loss = GAP + width * XW
        w = density(E, loss) * GW * width * exc_scale * el_scale
        put(i, E - loss, w)
        exc[i], dep_exc[i] = w.sum(), w @ loss
        if E > binding:
            width = (E - binding) * (0.5 if capped else 1.0)
            loss = binding + width * XW
            w = density(E, loss) * GW * width * el_scale
            put(i, E - loss, w)
            put(i, loss - binding, w)
            ion[i] = w.sum()
        emit = vibration_rate(E) * (1 + occupation)
        put(i, E - VIBRATION, emit)
        absorb = 0.0
        if kT and i < n - 1:
            absorb = vibration_rate(E, -1) * occupation
            put(i, E + VIBRATION, absorb)
        dep_vib[i] = (emit - absorb) * VIBRATION
        total[i] = exc[i] + ion[i] + emit + absorb
    source = np.zeros(n)
    source[int(round(start / step))] = 1.0
    if kT:
        block = np.ix_(active, active)
        y = np.zeros(n)
        y[active] = np.linalg.solve(np.diag(total[active]) - K[block], source[active])
        residual = K @ y
        residual[active] = 0
    else:
        y, residual = sweep(K, total, source, active)
    r = dict(grid=grid, active=active, K=K, total=total, source=source, y=y,
             ion=y @ ion, exc=y @ exc, e_ion=binding * (y @ ion),
             e_exc=y @ dep_exc, e_vib=y @ dep_vib, n_res=residual.sum(),
             e_res=residual @ grid, mfp=1 / (ion + exc)[int(round(start / step))])
    r["error"] = r["e_ion"] + r["e_exc"] + r["e_vib"] + r["e_res"] - start
    return r


# ---- rate formulas against direct quadrature of the dielectric function ----
def inverse_eps(q, w):        # atomic units
    wq = OSCILLATOR / HARTREE + q * q / 2
    return 1 + (PLASMON / HARTREE)**2 / (w * w - wq**2 + 1j * w * DAMPING / HARTREE)


for E_test, W_test in ((82.0, 25.0), (12.0, 7.0)):
    e, w = E_test / HARTREE, W_test / HARTREE
    q1, q2 = (np.sqrt(2 * e) + s * np.sqrt(2 * (e - w)) for s in (-1, 1))
    direct = integrate.quad(lambda q: -inverse_eps(q, w).imag / q, q1, q2)[0]
    direct /= np.pi * e * A0 * HARTREE
    assert abs(density(E_test, np.array([W_test]))[0] / direct - 1) < 1e-6
strength = integrate.quad(lambda w: w * loss_function(0.0, w), 0, np.inf, limit=200)[0]
assert abs(strength / (np.pi / 2 * PLASMON**2) - 1) < 1e-5
W = np.linspace(1e-4, 0.3, 600001)
g, transverse2 = 1e-4, VIBRATION**2 * EPS_OPTICAL / EPS_STATIC
inv = ((transverse2 - W**2 - 1j * g * W)
       / (EPS_OPTICAL * (VIBRATION**2 - W**2 - 1j * g * W)))
a, b = np.sqrt(10.0), np.sqrt(10.0 - W)
direct = np.sum(-inv.imag * np.log((a + b) / (a - b))) * (W[1] - W[0])
direct /= np.pi * 10.0 * A0
# the small damping of the test function leaves an error of order 0.1 percent
assert abs(vibration_rate(10.0) / direct - 1) < 5e-3

# ---- toy: levels 0..4, cutoff 1, binding 1; loss 1 excites, loss 2 ionizes ----
toyK, toy_total = np.zeros((5, 5)), np.zeros(5)
for i in (2, 3, 4):
    toyK[i - 1, i] += 1       # excitation
    toyK[i - 2, i] += 1       # ionization: primary
    toyK[1, i] += 1           # ionization: secondary
    toy_total[i] = 2
toy_y, toy_res = sweep(toyK, toy_total, np.eye(5)[4], np.array([2, 3, 4]))
toy_exc, toy_ion = toy_y.sum(), toy_y.sum()
toy_e_res = toy_res @ np.arange(5)
assert abs(toy_exc + toy_ion + toy_e_res - 4) < 1e-12

# ---- main case: triangularity, general solver, energy and number balance ----
base = cascade(STEP)
act = base["active"]
assert np.count_nonzero(np.tril(base["K"], -1)) == 0
matrix = np.diag(base["total"][act]) - base["K"][np.ix_(act, act)]
general = np.linalg.solve(matrix, base["source"][act])
solver_gap = np.max(np.abs(general - base["y"][act])) / general.max()
assert solver_gap < 1e-10 and base["y"][act].min() >= 0
assert abs(base["error"]) < 1e-9
assert abs(base["n_res"] - 1 - base["ion"]) < 1e-10
runs = {h: (base if h == STEP else cascade(h)) for h in (0.5, 0.25, 0.125, 0.0625)}
assert all(abs(r["error"]) < 1e-9 for r in runs.values())
assert abs(runs[0.0625]["ion"] - base["ion"]) < 0.01

# ---- what makes or breaks the balance, and sizes of neglected effects ----
rounded = cascade(STEP, round_down=True)
assert abs(rounded["error"]) > 0.1
tripled = cascade(STEP, exc_scale=3.0)
assert abs(tripled["error"]) < 1e-9
assert abs(tripled["ion"] / base["ion"] - 1) > 0.02
halved = cascade(STEP, el_scale=0.5)
assert abs(halved["ion"] / base["ion"] - 1) < 0.02
uncapped = cascade(STEP, capped=False)
deeper = cascade(STEP, binding=12.0)
warm = cascade(STEP, kT=KT_ROOM)
assert np.count_nonzero(np.tril(warm["K"], -1)) > 0 and abs(warm["error"]) < 1e-8

# ---- independent road: Monte Carlo cascade in continuous energy ----
rng = np.random.default_rng(7)
TAB_STEP, NX = 0.05, 200
tab_E = GAP + TAB_STEP * np.arange(int(round((SOURCE - GAP) / TAB_STEP)) + 1)
x_mid, x_edge = (np.arange(NX) + 0.5) / NX, np.arange(NX + 1) / NX


def loss_table(floor_energy, width_of):
    rate, quantile = np.zeros(len(tab_E)), np.zeros((len(tab_E), NX + 1))
    for k, E in enumerate(tab_E):
        E_safe = max(E, floor_energy + 1e-3)
        width = width_of(E_safe)
        d = density(E_safe, floor_energy + width * x_mid) * width / NX
        rate[k] = d.sum() if E > floor_energy + 1e-9 else 0.0
        cdf = np.concatenate(([0.0], np.cumsum(d))) / d.sum()
        quantile[k] = np.interp(x_edge, cdf, x_edge)
    return rate, quantile


exc_rate, exc_q = loss_table(GAP, lambda E: min(E, BINDING) - GAP)
ion_rate, ion_q = loss_table(BINDING, lambda E: (E - BINDING) / 2)


def monte_carlo(count, thickness=None):
    E = np.full(count, SOURCE)
    z = rng.random(count) * (thickness or 1.0)
    t = dict(ion=0.0, exc=0.0, e_exc=0.0, e_vib=0.0, e_res=0.0, escaped=0.0)
    while E.size:
        if thickness:
            rate = (np.interp(E, tab_E, exc_rate) + np.interp(E, tab_E, ion_rate)
                    + vibration_rate(E))
            z = z + rng.uniform(-1, 1, E.size) * rng.exponential(size=E.size) / rate
            outside = (z < 0) | (z > thickness)
            t["escaped"] += E[outside].sum()
            E, z = E[~outside], z[~outside]
            if not E.size:
                break
        r1, r2 = np.interp(E, tab_E, exc_rate), np.interp(E, tab_E, ion_rate)
        u = rng.random(E.size) * (r1 + r2 + vibration_rate(E))
        excite, ionize = u < r1, (u >= r1) & (u < r1 + r2)
        row = np.clip(np.rint((E - GAP) / TAB_STEP).astype(int), 0, len(tab_E) - 1)
        v = rng.random(E.size) * NX
        k = np.minimum(v.astype(int), NX - 1)
        f = v - k
        x1 = (1 - f) * exc_q[row, k] + f * exc_q[row, k + 1]
        x2 = (1 - f) * ion_q[row, k] + f * ion_q[row, k + 1]
        loss = np.full(E.size, VIBRATION)
        loss[excite] = (GAP + x1 * (np.minimum(E, BINDING) - GAP))[excite]
        loss[ionize] = (BINDING + x2 * (E - BINDING) / 2)[ionize]
        t["exc"] += excite.sum()
        t["ion"] += ionize.sum()
        t["e_exc"] += loss[excite].sum()
        t["e_vib"] += VIBRATION * (~excite & ~ionize).sum()
        E = np.concatenate((E - loss, loss[ionize] - BINDING))
        z = np.concatenate((z, z[ionize]))
        dead = E <= CUTOFF
        t["e_res"] += E[dead].sum()
        E, z = E[~dead], z[~dead]
    return {name: value / count for name, value in t.items()}


mc = monte_carlo(20000)
assert abs(mc["ion"] - base["ion"]) < 0.03
assert abs(mc["exc"] - base["exc"]) < 0.03
# a whole quantum overshoots the cutoff by up to 0.1 eV per electron, which the
# grid averages out; with sampling noise this allows a few tenths of an eV
for name in ("e_exc", "e_vib", "e_res"):
    assert abs(mc[name] - base[name]) < 0.35, name
escape_bound = base["y"] @ base["grid"] / (2 * FILM)
film = monte_carlo(20000, FILM)
assert film["escaped"] < escape_bound

# ---- output ----
print("TOY (levels 0-4, source at 4)")
print("path at levels 4, 3, 2:", toy_y[4], toy_y[3], toy_y[2])
print("residual electrons at levels 1, 0:", toy_res[1], toy_res[0])
print("excitation, binding, residual energy:", toy_exc, toy_ion, toy_e_res)
print("INPUT")
print(f"photon, binding, source energy: {PHOTON} {BINDING} {SOURCE} eV")
print(f"electronic threshold, cutoff: {GAP} {CUTOFF} eV")
print(f"plasmon, oscillator, damping: {PLASMON} {OSCILLATOR} {DAMPING} eV")
scan = np.linspace(1, 60, 5901)
print(f"peak of loss function at: {scan[np.argmax(loss_function(0, scan))]:.1f} eV")
print(f"vibration: {VIBRATION} eV; film: {FILM} nm; step: {STEP} eV")
print(f"optical, static dielectric constant: {EPS_OPTICAL:.3f} {EPS_STATIC}")
print("RESULT OF THE SWEEP, per source electron")
print(f"active nodes: {len(act)}")
print(f"electronic mean free path at source energy: {base['mfp']:.3f} nm")
print(f"vibrational emission rate at 10 eV: {vibration_rate(10.0):.4f} per nm")
print(f"ionizations: {base['ion']:.4f}")
print(f"excitations: {base['exc']:.4f}")
print(f"residual electrons: {base['n_res']:.4f}")
print(f"source energy per ionization: {SOURCE / base['ion']:.2f} eV")
print(f"binding energy deposited: {base['e_ion']:.3f} eV")
print(f"excitation energy deposited: {base['e_exc']:.3f} eV")
print(f"vibrational energy deposited: {base['e_vib']:.3f} eV")
print(f"total deposited: {base['e_ion'] + base['e_exc'] + base['e_vib']:.3f} eV")
print(f"residual energy: {base['e_res']:.3f} eV")
print(f"balance error: {base['error']:.1e} eV")
print(f"sweep against general solver, relative: {solver_gap:.1e}")
for lo, hi in ((5, 10), (10, 20), (20, 40), (40, 82)):
    band = (base["grid"] > lo) & (base["grid"] <= hi)
    print(f"path at {lo}-{hi} eV: {base['y'][band].sum():.3f} nm")
print("STEP (eV), ionizations, excitations, residual (eV), error (eV)")
for h, r in runs.items():
    print(f"{h:6.4f} {r['ion']:.4f} {r['exc']:.4f} {r['e_res']:.3f} {r['error']:.1e}")
print("MONTE CARLO, continuous energy, 20000 source electrons")
print(f"ionizations, excitations: {mc['ion']:.3f} {mc['exc']:.3f}")
print(f"excitation, vibrational, residual energy: "
      f"{mc['e_exc']:.2f} {mc['e_vib']:.2f} {mc['e_res']:.2f} eV")
print("CHANGED BOOKKEEPING OR RATES")
print(f"products rounded down, balance error: {rounded['error']:.3f} eV")
print(f"excitation tripled: ionizations {tripled['ion']:.4f}, "
      f"error {tripled['error']:.1e} eV")
print("NEGLECTED EFFECTS")
print(f"electronic rates halved, ionizations: {halved['ion']:.4f}")
print(f"electronic rates halved, vibrational energy: {halved['e_vib']:.3f} eV")
print(f"loss allowed up to E, ionizations: {uncapped['ion']:.4f}")
print(f"binding 12 eV (source 80 eV), ionizations: {deeper['ion']:.4f}")
print(f"300 K: quanta per mode {1 / np.expm1(VIBRATION / KT_ROOM):.4f}")
print(f"300 K: ionizations {warm['ion']:.4f}, excitations {warm['exc']:.4f}")
print(f"300 K: vibrational energy {warm['e_vib']:.3f} eV")
print(f"film escape above cutoff, upper bound: {escape_bound:.2f} eV")
print(f"film escape above cutoff, Monte Carlo: {film['escaped']:.2f} eV")
print("tests ok")
```

It prints:

```
TOY (levels 0-4, source at 4)
path at levels 4, 3, 2: 0.5 0.25 0.375
residual electrons at levels 1, 0: 1.75 0.375
excitation, binding, residual energy: 1.125 1.125 1.75
INPUT
photon, binding, source energy: 92.0 10.0 82.0 eV
electronic threshold, cutoff: 5.0 5.0 eV
plasmon, oscillator, damping: 20.0 27.0 20.0 eV
peak of loss function at: 25.2 eV
vibration: 0.1 eV; film: 30.0 nm; step: 0.125 eV
optical, static dielectric constant: 2.216 3.5
RESULT OF THE SWEEP, per source electron
active nodes: 616
electronic mean free path at source energy: 1.015 nm
vibrational emission rate at 10 eV: 0.0937 per nm
ionizations: 3.7674
excitations: 4.5564
residual electrons: 4.7674
source energy per ionization: 21.77 eV
binding energy deposited: 37.674 eV
excitation energy deposited: 31.577 eV
vibrational energy deposited: 0.711 eV
total deposited: 69.962 eV
residual energy: 12.038 eV
balance error: 1.4e-14 eV
sweep against general solver, relative: 1.1e-16
path at 5-10 eV: 43.692 nm
path at 10-20 eV: 11.443 nm
path at 20-40 eV: 5.216 nm
path at 40-82 eV: 2.938 nm
STEP (eV), ionizations, excitations, residual (eV), error (eV)
0.5000 3.7679 4.5895 11.912 0.0e+00
0.2500 3.7675 4.5686 11.990 1.4e-14
0.1250 3.7674 4.5564 12.038 1.4e-14
0.0625 3.7674 4.5549 12.031 0.0e+00
MONTE CARLO, continuous energy, 20000 source electrons
ionizations, excitations: 3.766 4.563
excitation, vibrational, residual energy: 31.60 0.74 12.00 eV
CHANGED BOOKKEEPING OR RATES
products rounded down, balance error: -0.914 eV
excitation tripled: ionizations 2.8898, error 1.4e-14 eV
NEGLECTED EFFECTS
electronic rates halved, ionizations: 3.7617
electronic rates halved, vibrational energy: 1.182 eV
loss allowed up to E, ionizations: 3.9960
binding 12 eV (source 80 eV), ionizations: 2.9060
300 K: quanta per mode 0.0213
300 K: ionizations 3.7674, excitations 4.5569
300 K: vibrational energy 0.710 eV
film escape above cutoff, upper bound: 12.84 eV
film escape above cutoff, Monte Carlo: 9.12 eV
tests ok
```
